Dear colleague,

The high-field drift speed of an ion in its parent gas,

$$u_0=\sqrt{\frac{2eE\lambda}{\pi M}},\tag{1}$$

is derived for a plasma that is uniform along the field. Here $e$ and $M$ are the charge and mass of the ion, $E$ is the field and $\lambda$ is the mean free path for charge exchange. You want to use it for Kr$^+$ in krypton at 10 mTorr, between walls. I shall show where uniformity enters, drop it while keeping the other premises, and evaluate the change in a model slab. To first order, (1) overestimates the drift wherever the field and the ion flux both grow downstream. Three quarters of the way from the midplane to the wall of the model slab, that first correction is 7.4 per cent.

**The premises I keep**

The flow is steady and depends on one coordinate $x$; a prime means $d/dx$. The field points along $+x$ and gives an ion the acceleration $a(x)=eE(x)/M>0$. The ions collide by resonant charge exchange and in no other way. The cross section $\sigma$ is independent of speed, so that $\lambda=1/(n_g\sigma)$ is a constant in a gas of uniform density $n_g$.

The atoms are taken to be at rest, which is the high-field limit $eE\lambda\gg k_BT_g$ for a gas at temperature $T_g$. An exchange then removes a moving ion and leaves a new one at rest. Ionization, at a rate $S(x)$ per unit volume, also makes ions at rest. Every ion therefore moves along $+x$, and a distribution $f(x,v)$ on $v>0$ describes them all. The density, the particle flux and the drift speed are

$$n=\int_0^\infty f\,dv,\qquad J=\int_0^\infty vf\,dv,\qquad u=\frac Jn .$$

An ion of speed $v$ collides at the rate $v/\lambda$, so the Boltzmann equation for $v>0$ is

$$v\frac{\partial f}{\partial x}+a\frac{\partial f}{\partial v}=-\frac{v}{\lambda}f .\tag{2}$$

There are $J/\lambda$ exchanges per unit volume and time, and the total birth rate of ions at rest is $B=J/\lambda+S$. The field carries these ions away from $v=0$, which gives the boundary condition $af(x,0)=B$. Integrating (2) over $v$ gives $J'-B=-J/\lambda$, that is, $J'=S$. Hence

$$af(x,0)=B(x)=\frac{J}{\lambda}+J' .\tag{3}$$

**Where uniformity enters**

Uniformity is used in one step: the first term of (2) is struck out. What remains is $a\,\partial f/\partial v=-vf/\lambda$, whose solution is the half-Gaussian

$$f=n\sqrt{\frac{2}{\pi a\lambda}}\,\exp\left(-\frac{v^2}{2a\lambda}\right),\qquad v>0 .$$

Its mean speed is $\sqrt{2a\lambda/\pi}$, which is (1).

That step asks two things of the plasma. The width of the half-Gaussian contains $a$, so a distribution independent of $x$ needs a constant field. It also has a constant flux, and so needs $S=0$. A plasma that replaces its wall losses by ionization in the volume has $J'>0$. Dropping uniformity thus brings in two gradients, which I measure per mean free path:

$$\varepsilon=\frac{\lambda E'}{E},\qquad \kappa=\frac{\lambda J'}{J}.$$

**The solution without uniformity**

Label an ion at $x$ by the distance $s$ it has travelled since its birth. Energy conservation fixes its speed:

$$v^2(s)=2\int_{x-s}^{x}a(y)\,dy .\tag{4}$$

Along this trajectory, (2) says that $f$ falls by the factor $\exp(-s/\lambda)$ from its starting value, which by (3) is $B/a$ at the birthplace. Differentiating (4) at fixed $x$ gives $v\,dv=a(x-s)\,ds$. The acceleration at the birthplace cancels between these two statements, leaving

$$vf\,dv=B(x-s)\exp(-s/\lambda)\,ds .$$

By (3) the right side is $-\partial_s[J(x-s)\exp(-s/\lambda)]\,ds$. It therefore integrates to $J(x)$, as it must, when $s$ runs back to the plane where the flow starts with $J=0$, or to infinity if there is no such plane. Dividing by $v$ before integrating over the same range gives the density:

$$n(x)=\int\frac{B(x-s)\exp(-s/\lambda)}{v(s)}\,ds .\tag{5}$$

I define the correction $\Delta$ by

$$u=\frac{u_0}{1+\Delta},$$

with $u_0$ evaluated from the local field $E(x)$. A positive $\Delta$ means that (1) is too high. Since $1+\Delta=nu_0/J$, equation (5) becomes, with $r=s/\lambda$,

$$1+\Delta=\int\frac{\exp(-r)}{\sqrt{\pi r}}\;\frac{\lambda B(x-\lambda r)}{J(x)}\;\frac{\sqrt{2a(x)\lambda r}}{v(\lambda r)}\;dr .\tag{6}$$

In a uniform plasma the second and third factors equal one. The first factor is then the distribution of $r$ among the ions present at $x$. On $0<r<\infty$ it has unit integral and mean $1/2$: the ions found at a point have come, on average, half a mean free path.

**The first correction**

Suppose that $E$ and $J$ are smooth and vary on a scale long compared with $\lambda$, so that each further derivative costs one more power of the small ratio. Suppose also that the flow starts many mean free paths upstream, so that the integral may be extended to infinity.

Inserting $a(y)=a(x)+a'(x)(y-x)$ in (4) gives $v^2=2a\lambda r\,(1-\varepsilon r/2)$. The third factor in (6) is then $1+\varepsilon r/4$ to first order. Expanding (3) about $x$ gives $1+\kappa-\kappa r$ for the second factor. Their product is $1+\varepsilon r/4+\kappa(1-r)$ to first order, and averaging replaces $r$ by $1/2$. The first correction is therefore

$$\boxed{\;\Delta_1=\frac{\varepsilon}{8}+\frac{\kappa}{2}=\frac{\lambda}{8}\frac{E'}{E}+\frac{\lambda}{2}\frac{J'}{J}\;}\tag{7}$$

The field term expresses the memory of the ions. An ion has felt the average field along its flight, which to this order is the field at the midpoint of the flight. The mean flight so far is $\lambda/2$, so the field that counts is the one at $x-\lambda/4$. Putting that field into (1) multiplies $u_0$ by $1-\varepsilon/8$, in agreement with (7).

The flux term comes from the factor $1+\kappa(1-r)$. For $\kappa>0$ it adds ions with $r<1$ and removes ions with $r>1$. The same flux is then carried by younger, slower ions, and the density is higher.

One family of profiles lets us check (7) without expanding the integrand. Take $E\propto\exp(\varepsilon x/\lambda)$ and $J\propto\exp(\kappa x/\lambda)$, with constants $\varepsilon>0$ and $\kappa\ge0$. Equation (4) gives $v^2=2a\lambda[1-\exp(-\varepsilon r)]/\varepsilon$. With $\exp(-\varepsilon r)$ as the variable, (6) is Euler's beta integral, and

$$1+\Delta=\sqrt{1+\kappa}\;\frac{\sqrt b\;\Gamma(b)}{\Gamma(b+\tfrac12)},\qquad b=\frac{1+\kappa}{\varepsilon},$$

where $\Gamma$ is the gamma function. For large $b$, Stirling's series makes the fraction $1+1/(8b)+O(b^{-2})$. The square root in front is $1+\kappa/2+O(\kappa^2)$, so both coefficients of (7) are recovered.

**The gradients in a bounded plasma**

To put a size on (7) we need profiles of $E$ and $J$, and I take them from a model built on (1) itself. It is a quasineutral slab with its midplane at $x=0$ and a wall at $x=\ell$. The electrons follow the Boltzmann relation at a uniform temperature $T_e$ and ionize at a constant frequency $\nu$. The model density $\bar n$ obeys

$$eE=-k_BT_e\frac{\bar n'}{\bar n},\qquad J=\bar n u_0,\qquad J'=\nu\bar n ,$$

with $E=0$ on the midplane and the boundary condition $\bar n=0$ at the wall.

Introduce a length $L$, a speed $u_*$ and a scaled drift $w(x)$ through

$$eE=\frac{k_BT_e}{L}w^2,\qquad u_*=\sqrt{\frac{2\lambda k_BT_e}{\pi ML}},\qquad \nu L=u_* .$$

Then $u_0=u_*w$ and $\bar n'/\bar n=-w^2/L$, and the continuity equation reduces to $Lw'=1+w^3$ with $w(0)=0$. If $n_c$ is the central density, the solution is

$$\bar n=\frac{n_c}{(1+w^3)^{1/3}},\qquad \frac xL=\xi(w),$$

$$\xi(w)=\frac16\ln\frac{(1+w)^2}{1-w+w^2}+\frac1{\sqrt3}\left(\arctan\frac{2w-1}{\sqrt3}+\frac\pi6\right).$$

The density vanishes as $w\to\infty$, where $\xi\to2\pi/(3\sqrt3)$. The wall condition thus gives $L=3\sqrt3\,\ell/(2\pi)$, and with it the value of $\nu$.

I now hold this field and this flux fixed and ask how fast the ions drift in them. With $\mu=\lambda/L$, the two gradients and the correction are

$$\varepsilon=\frac{2\mu(1+w^3)}{w},\qquad \kappa=\frac{\mu}{w},\qquad \Delta_1=\frac{\mu}{4}\left(\frac3w+w^2\right).\tag{8}$$

The flux term $\kappa/2$ exceeds the field term $\varepsilon/8$ for $w<1$, which is the region $x/\ell<$ 0.69. Farther out the field term is the larger. The sum is positive throughout and grows without bound towards the midplane and towards the wall, so the premise of slow variation confines (8) to the region between them. Its least value lies at $w^3=3/2$, or $x/\ell=$ 0.745, and is

$$\Delta_{1,\min}=\frac{\sqrt3\,\pi}{4}\left(\frac23\right)^{1/3}\frac{\lambda}{\ell}.\tag{9}$$

The coefficient of $\lambda/\ell$ is 1.19. The electron temperature and the ion mass have cancelled. At a given $x/\ell$, gas temperature and cross section, the first correction is inversely proportional to the product of pressure and slab width.

The same profiles can be put into (5) without expansion, which measures what first order leaves out. Let $t$ be the value of $w$ at the birthplace. Equation (4) gives $v^2=(2k_BT_e/3M)\ln[(1+w^3)/(1+t^3)]$. By (3), the births in the interval $dt$ number $n_cu_*(1+t/\mu)(1+t^3)^{-4/3}dt$ per unit area and time. Hence

$$1+\Delta=\sqrt{\frac{3\mu}{\pi}}\,(1+w^3)^{1/3}\int_0^w\frac{(1+t/\mu)\,\exp\left(-[\xi(w)-\xi(t)]/\mu\right)}{(1+t^3)^{4/3}\sqrt{\ln[(1+w^3)/(1+t^3)]}}\,dt .\tag{10}$$

**The size for krypton**

The pressure is $p=$ 10 mTorr and the ion mass is 83.8 amu. I assume a gas temperature of 300 K, a charge-exchange cross section of 1 nm$^2$, an electron temperature given by $k_BT_e=$ 3 eV, and a half-width $\ell=$ 5 cm. These four are round parameters of the model, and the numbers that follow belong to the model.

The ideal gas law gives $n_g=p/(k_BT_g)=$ 3.22 × 10²⁰ m$^{-3}$, so $\lambda=$ 3.11 mm. The scales of the slab are $L=$ 4.13 cm and $u_*=$ 406 m/s, and $\mu=$ 0.0751. The energy $eE\lambda=\mu k_BT_ew^2$ rises outwards and equals $k_BT_g$ at $x/\ell=$ 0.28. Since the premise of atoms at rest requires $eE\lambda\gg k_BT_g$, I tabulate the outer half of the slab and list the ratio of the two energies at each point.

| $x/\ell$ | $E$ (V/m) | $eE\lambda/k_BT_g$ | $\varepsilon$ | $\kappa$ | $\Delta_1$ from (8), % | $\Delta$ from (10), % |
|---|---|---|---|---|---|---|
| 1/2 | 29.9 | 3.59 | 0.296 | 0.117 | 9.56 | 9.54 |
| 3/5 | 47.4 | 5.70 | 0.284 | 0.0929 | 8.20 | 8.15 |
| 3/4 | 97.8 | 11.7 | 0.332 | 0.0647 | 7.39 | 7.20 |
| 9/10 | 286 | 34.3 | 0.668 | 0.0379 | 10.2 | 9.07 |

In the first three rows the full integral differs from the first correction by less than a tenth of that correction. In the last row, which has the largest $\varepsilon$, first order overstates it. By (9), the first correction is nowhere in this slab smaller than 7.4 per cent.

At $x=3\ell/4$, formula (1) gives a drift of 472 m/s. The first correction lowers it to 439 m/s, and the full integral gives 440 m/s.

If you measure a drift speed and invert (1) to obtain the field, the error enters squared, because

$$\frac{\pi Mu^2}{2e\lambda}=\frac{E}{(1+\Delta)^2}.$$

At $x=3\ell/4$ in the model, the field so inferred is 13 per cent too low. To remove this bias to first order, multiply the inferred field by $1+\varepsilon/4+\kappa$. That rule follows from (7) and does not depend on the slab model. It holds for a steady one-dimensional flow, with ions born at rest, a constant mean free path, and a field and flux that vary slowly over that path.

With best regards